# Why electron affinities alone do not fix a band offset: test program

```python
# Result under test, for two insulating crystals A (left) and B (right)
# whose joined slab also keeps a gap:
#   Ec_B - Ec_A = chi_A - chi_B + D
# chi: electron affinity of the free surface that stays outermost in the
# joined slab; D: vacuum level on the
# right of the joined slab minus that on its left (electron energies).
# For ideal faces D also equals 4 pi * integral z * delta_n dz, where delta_n
# is the joined electron density minus the densities of the separate slabs.
# Model: planar Hartree theory, two electrons per atomic plane and cell area.
# All quantities are in Hartree atomic units unless a label says otherwise.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
SPACING = 6.0        # distance between atomic planes
AREA = 36.0          # surface cell area
ION_WIDTH = 1.0      # Gaussian width of the positive charge of a plane
WELL_WIDTH = 1.5     # Gaussian width of the short-range attractive well
DEPTH = {"A": 0.50, "B": 0.35}
PAD = 24.0           # vacuum outside the first and last plane
STEP = 0.2           # grid spacing
LAYERS = 12          # planes per crystal in the main slabs


def gaussian(z, center, width):
    return np.exp(-(z - center)**2 / (2 * width**2))


def sheet_density(z, planes, width):
    norm = 2 / (AREA * width * np.sqrt(2 * np.pi))
    return norm * sum(gaussian(z, p, width) for p, _ in planes)


def well_potential(z, planes):
    return -sum(u * gaussian(z, p, WELL_WIDTH) for p, u in planes)


def self_consistent(update, v, beta=0.4, memory=6):
    """Anderson mixing of the electrostatic potential."""
    inputs, residuals = [], []
    for _ in range(250):
        r = update(v) - v
        if np.max(np.abs(r)) < 1e-8:
            return v
        inputs = (inputs + [v])[-memory:]
        residuals = (residuals + [r])[-memory:]
        new = v + beta * r
        if len(inputs) > 1:
            dv = np.diff(np.array(inputs), axis=0).T
            dr = np.diff(np.array(residuals), axis=0).T
            c = np.linalg.lstsq(dr, r, rcond=1e-10)[0]
            new = new - (dv + beta * dr) @ c
        v = new
    raise RuntimeError("self-consistency not reached")


def open_slab(planes, length, h=STEP, adlayer=()):
    """Finite neutral slab with vacuum on both sides; left vacuum is zero.
    adlayer: (position, charge per cell area) of extra fixed charge sheets."""
    z = np.arange(int(round(length / h)) + 1) * h
    ions = sheet_density(z, planes, ION_WIDTH)
    for position, charge in adlayer:
        ions = ions + (charge * gaussian(z, position, ION_WIDTH)
                       / (AREA * ION_WIDTH * np.sqrt(2 * np.pi)))
    well = well_potential(z, planes)
    filled = len(planes)
    hop = np.full(len(z) - 1, -0.5 / h**2)

    def poisson(rho):
        field = np.cumsum(rho)
        return 4*np.pi*h**2 * np.concatenate(([0.0], np.cumsum(field)[:-1]))

    def electrons(v):
        e, psi = eigh_tridiagonal(1 / h**2 + v + well, hop, select="i",
                                  select_range=(0, filled))
        return e, 2 / AREA * np.sum(psi[:, :filled]**2, axis=1) / h

    start = poisson(ions - sheet_density(z, planes, 1.7))
    v = self_consistent(lambda x: poisson(ions - electrons(x)[1]), start)
    e, n = electrons(v)
    return {"z": z, "v": v + well, "n": n, "step": v[-1] - v[0],
            "homo": e[filled - 1], "lumo": e[filled]}


def bloch_matrix(v, fraction):
    m = len(v)
    phase = np.exp(2j * np.pi * fraction) if fraction else 1.0
    mat = np.zeros((m, m), dtype=complex if fraction else float)
    i = np.arange(m)
    mat[i, i] = 1 / STEP**2 + v
    mat[i[:-1], i[1:]] = mat[i[1:], i[:-1]] = -0.5 / STEP**2
    mat[-1, 0] += -0.5 / STEP**2 * phase
    mat[0, -1] += -0.5 / STEP**2 * np.conj(phase)
    return mat


def periodic_crystal(planes, length, fractions):
    """Infinite periodic structure without any vacuum."""
    m = int(round(length / STEP))
    z = np.arange(m) * STEP
    images = [(p + j * length, u) for p, u in planes for j in range(-3, 4)]
    ions = sheet_density(z, images, ION_WIDTH)
    well = well_potential(z, images)
    lap = (2 - 2 * np.cos(2 * np.pi * np.arange(m) / m)) / STEP**2
    lap[0] = 1.0

    def poisson(rho):
        f = -4 * np.pi * np.fft.fft(rho) / lap
        f[0] = 0.0
        return np.fft.ifft(f).real

    def density(v):
        n = np.zeros(m)
        for f in fractions:
            _, psi = eigh(bloch_matrix(v + well, f),
                          subset_by_index=(0, len(planes) - 1))
            n += 2 / AREA * np.sum(np.abs(psi)**2, axis=1) / STEP
        return n / len(fractions)

    start = poisson(ions - sheet_density(z, images, 1.7))
    return self_consistent(lambda x: poisson(ions - density(x)), start) + well


def cell_mean(v, center):
    i, half = int(round(center / STEP)), int(round(SPACING / STEP / 2))
    return np.mean(v[i - half:i + half])


def stack(kind, count, first):
    return [(first + SPACING * j, DEPTH[kind]) for j in range(count)]


def joined(count, gap=0.0, h=STEP):
    left = stack("A", count, PAD)
    right = stack("B", count, PAD + SPACING * count + gap)
    return open_slab(left + right, right[-1][0] + PAD, h)


def thick_limit(counts, values):
    """Remove finite-thickness terms in count^-2, count^-3 and count^-4."""
    x = np.array(counts, float)
    return np.linalg.solve(np.array([x**0, x**-2, x**-3, x**-4]).T, values)[0]


# Bulk band edges relative to the mean potential of the cell
ev, ec = {}, {}
for kind in "AB":
    v = periodic_crystal([(SPACING / 2, DEPTH[kind])], SPACING,
                         (np.arange(12) + 0.5) / 24)
    bands = np.array([np.linalg.eigvalsh(bloch_matrix(v - v.mean(), f))[:2]
                      for f in np.linspace(0, 0.5, 11)])
    ev[kind], ec[kind] = bands[:, 0].max(), bands[:, 1].min()
    assert ec[kind] - ev[kind] > 0.02

# Separate slabs, kept at the positions they have in the joined slab
plane_a = stack("A", LAYERS, PAD)
plane_b = stack("B", LAYERS, PAD + SPACING * LAYERS)
full = plane_b[-1][0] + PAD
mid_a = PAD + SPACING * (LAYERS - 1) / 2
mid_b = mid_a + SPACING * LAYERS
free_a, free_b = open_slab(plane_a, full), open_slab(plane_b, full)
inner = {"A": cell_mean(free_a["v"], mid_a),
         "B": cell_mean(free_b["v"], mid_b)}
chi = {k: -(inner[k] + ec[k]) for k in "AB"}
rule = chi["A"] - chi["B"]

# Joined slab: offset from the two inner potentials, dipole from the vacuum
both = joined(LAYERS)
in_a, in_b = cell_mean(both["v"], mid_a), cell_mean(both["v"], mid_b)
offset = in_b + ec["B"] - in_a - ec["A"]
offset_v = in_b + ev["B"] - in_a - ev["A"]
dipole = both["step"]
assert abs(offset - (rule + dipole)) < 1e-4
assert abs(dipole) > 1e-3

# Moment of the density rearrangement
z = both["z"]
delta_n = both["n"] - free_a["n"] - free_b["n"]
moment = 4 * np.pi * STEP * np.sum(z * delta_n)
assert abs(moment - dipole) < 1e-5
border = PAD + SPACING * (LAYERS - 0.5)
side = np.where(z < border - STEP / 4, 1.0, 0.0)
side[np.abs(z - border) < STEP / 4] = 0.5
moved = AREA * STEP * np.sum(side * delta_n)

# Level energies of finite slabs, extrapolated to infinite thickness
counts = [8, 12, 16, 20]
chi_levels = {}
for kind in "AB":
    lumo = [open_slab(stack(kind, c, PAD), 2 * PAD + SPACING * (c - 1))["lumo"]
            for c in counts]
    chi_levels[kind] = -thick_limit(counts, lumo)
    assert chi[kind] > 0.02
    assert abs(chi_levels[kind] - chi[kind]) < 5e-4
pairs = [joined(c) for c in counts]
gap_levels = thick_limit(counts, [p["lumo"] - p["homo"] for p in pairs])
gap_edges = (min(in_a + ec["A"], in_b + ec["B"])
             - max(in_a + ev["A"], in_b + ev["B"]))
assert gap_edges > 0
assert abs(gap_levels - gap_edges) < 5e-4

# Superlattice: the same interface offset with no vacuum anywhere
half = 10
cells = stack("A", half, SPACING / 2)
cells += stack("B", half, SPACING * (half + 0.5))
v = periodic_crystal(cells, 2 * half * SPACING, [0.0])
offset_super = (cell_mean(v, 1.5 * half * SPACING) + ec["B"]
                - cell_mean(v, 0.5 * half * SPACING) - ec["A"])
assert abs(offset_super - offset) < 3e-4

# Two changes of the outer face of A, far from the buried interface:
# the outermost ion plane displaced with its well, and a polar layer outside
shift = 0.6
polar_charge, polar_length, polar_distance = 0.1, 1.0, 6.0
moved_a = [(PAD - shift, DEPTH["A"])] + plane_a[1:]
polar = [(PAD - polar_distance, polar_charge),
         (PAD - polar_distance - polar_length, -polar_charge)]
faces = {}
for name, planes, sheets in [("displaced", moved_a, ()),
                             ("polar", plane_a, polar)]:
    alone = open_slab(planes, full, adlayer=sheets)
    pair = open_slab(planes + plane_b, full, adlayer=sheets)
    chi_face = -(cell_mean(alone["v"], mid_a) + ec["A"])
    offset_face = (cell_mean(pair["v"], mid_b) + ec["B"]
                   - cell_mean(pair["v"], mid_a) - ec["A"])
    assert abs(offset_face - offset) < 1e-4
    assert abs(offset_face - (chi_face - chi["B"] + pair["step"])) < 1e-4
    faces[name] = (chi_face, pair["step"], offset_face)
assert abs(faces["displaced"][0] - chi["A"]) < 1e-3
assert abs(faces["polar"][0] - chi["A"]) > 1e-3
polar_step = 4 * np.pi * polar_charge * polar_length / AREA

# Opening a vacuum gap removes the dipole; a finer grid leaves it in place
gaps = [0.0, 2.0, 4.0, 8.0, 16.0]
steps = [joined(LAYERS, g)["step"] for g in gaps]
assert abs(steps[-1]) < 1e-5
dipole_fine = joined(LAYERS, h=STEP / 2)["step"]
assert abs(dipole_fine - dipole) < 5e-4


def show(label, value, unit="Ha", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


show("plane spacing", SPACING, "bohr", 1)
show("surface cell area", AREA, "bohr^2", 1)
show("ion charge width", ION_WIDTH, "bohr", 1)
show("well width", WELL_WIDTH, "bohr", 1)
print("planes per crystal in main slabs:", LAYERS)
for kind in "AB":
    show(f"well depth {kind}", DEPTH[kind], "Ha", 2)
    show(f"valence edge {kind} from mean potential", ev[kind])
    show(f"conduction edge {kind} from mean potential", ec[kind])
    show(f"band gap {kind}", ec[kind] - ev[kind])
    show(f"free-slab mean potential {kind} from vacuum", inner[kind])
    show(f"affinity {kind}", chi[kind])
    show(f"affinity {kind} from extrapolated levels", chi_levels[kind])
show("joined-slab mean potential A from left vacuum", in_a)
show("joined-slab mean potential B from left vacuum", in_b)
show("affinity-rule conduction offset B-A", rule)
show("affinity-rule conduction offset B-A", rule * EV, "eV", 3)
show("calculated conduction offset B-A", offset)
show("calculated conduction offset B-A", offset * EV, "eV", 3)
show("calculated valence offset B-A", offset_v)
show("dipole step D from vacuum levels", dipole)
show("dipole step D from vacuum levels", dipole * EV, "eV", 3)
show("dipole step D from density moment", moment)
show("dipole step D on half grid spacing", dipole_fine)
show("net electrons gained left of midplane between A and B per cell area", moved, "electrons")
show("interface gap from band edges", gap_edges)
show("interface gap from extrapolated levels", gap_levels)
show("superlattice conduction offset B-A", offset_super)
show("outward shift of displaced outer A plane", shift, "bohr", 1)
show("polar-layer charge per cell area", polar_charge, "e", 1)
show("polar-layer charge separation", polar_length, "bohr", 1)
show("polar-layer distance from outer A plane", polar_distance, "bohr", 1)
show("unscreened polar-layer potential step", polar_step)
for name, (affinity, vacuum_step, buried) in faces.items():
    show(f"{name} face: affinity A", affinity)
    show(f"{name} face: affinity-rule offset", affinity - chi["B"])
    show(f"{name} face: vacuum step D", vacuum_step)
    show(f"{name} face: calculated offset", buried)
for g, s in zip(gaps, steps):
    show(f"D at extra separation {g:.0f} bohr", s, "Ha", 6)
print("all good")
```

It prints:

```
plane spacing: 6.0 bohr
surface cell area: 36.0 bohr^2
ion charge width: 1.0 bohr
well width: 1.5 bohr
planes per crystal in main slabs: 12
well depth A: 0.50 Ha
valence edge A from mean potential: 0.02104 Ha
conduction edge A from mean potential: 0.23221 Ha
band gap A: 0.21117 Ha
free-slab mean potential A from vacuum: -0.33882 Ha
affinity A: 0.10661 Ha
affinity A from extrapolated levels: 0.10661 Ha
well depth B: 0.35 Ha
valence edge B from mean potential: 0.04634 Ha
conduction edge B from mean potential: 0.21454 Ha
band gap B: 0.16820 Ha
free-slab mean potential B from vacuum: -0.26891 Ha
affinity B: 0.05437 Ha
affinity B from extrapolated levels: 0.05436 Ha
joined-slab mean potential A from left vacuum: -0.33882 Ha
joined-slab mean potential B from left vacuum: -0.29148 Ha
affinity-rule conduction offset B-A: 0.05224 Ha
affinity-rule conduction offset B-A: 1.422 eV
calculated conduction offset B-A: 0.02968 Ha
calculated conduction offset B-A: 0.808 eV
calculated valence offset B-A: 0.07264 Ha
dipole step D from vacuum levels: -0.02257 Ha
dipole step D from vacuum levels: -0.614 eV
dipole step D from density moment: -0.02257 Ha
dipole step D on half grid spacing: -0.02256 Ha
net electrons gained left of midplane between A and B per cell area: 0.01081 electrons
interface gap from band edges: 0.13852 Ha
interface gap from extrapolated levels: 0.13853 Ha
superlattice conduction offset B-A: 0.02968 Ha
outward shift of displaced outer A plane: 0.6 bohr
polar-layer charge per cell area: 0.1 e
polar-layer charge separation: 1.0 bohr
polar-layer distance from outer A plane: 6.0 bohr
unscreened polar-layer potential step: 0.03491 Ha
displaced face: affinity A: 0.10668 Ha
displaced face: affinity-rule offset: 0.05231 Ha
displaced face: vacuum step D: -0.02264 Ha
displaced face: calculated offset: 0.02968 Ha
polar face: affinity A: 0.14141 Ha
polar face: affinity-rule offset: 0.08704 Ha
polar face: vacuum step D: -0.05737 Ha
polar face: calculated offset: 0.02968 Ha
D at extra separation 0 bohr: -0.022566 Ha
D at extra separation 2 bohr: -0.004621 Ha
D at extra separation 4 bohr: -0.000595 Ha
D at extra separation 8 bohr: -0.000006 Ha
D at extra separation 16 bohr: -0.000000 Ha
all good
```
